# Why fast reversible proton hops can stall surface-growth simulations: a numerical check

```python
"""
Wasted proton hops in a two-state trap of a kinetic Monte Carlo simulation.

States A and B; hop rates a (A to B) and b (B to A); irreversible escape
rates u (from A) and v (from B).  Result under test: the mean number of hops
cancelled in round trips before escape is
    W = 2 a b / D,   D = a v + b u + u v,
which tends to (equilibrium mean hop rate)/(equilibrium mean escape rate)
when hopping is fast.  The formulas are compared with linear algebra on the
jump chain, event-by-event simulation and matrix exponentials.
"""
import math
import random
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.linalg import expm

KB_EV = boltzmann / charge
A, B = 0, 1


def jump_chain(a, b, u, v, start):
    """Mean hops, wasted hops, exit probabilities and time from the chain."""
    total = np.array([a + u, b + v])
    hop_prob = np.array([a, b]) / total
    chain = np.array([[0.0, hop_prob[A]], [hop_prob[B], 0.0]])
    visits = np.linalg.solve((np.eye(2) - chain).T, np.eye(2)[start])
    hops = visits @ hop_prob
    exits = visits * np.array([u, v]) / total
    return hops, hops - exits[1 - start], exits, visits @ (1 / total)


def determinant(a, b, u, v):
    return a * v + b * u + u * v


def waste_formula(a, b, u, v):
    return 2 * a * b / determinant(a, b, u, v)


def hops_formula(a, b, u, v):
    return a * (2 * b + v) / determinant(a, b, u, v)


def time_formula(a, b, u, v):
    return (a + b + v) / determinant(a, b, u, v)


def mean_hop(a, b):
    return 2 * a * b / (a + b)


def mean_escape(a, b, u, v):
    return (b * u + a * v) / (a + b)


def close(value, target, rel):
    return abs(value - target) <= rel * abs(target)


# Random rates over many decades: exact formulas and bound on the fast limit
rng = np.random.default_rng(4)
for _ in range(300):
    rates = 10 ** rng.uniform(-2, 2, 4)
    a, b, u, v = rates
    hops, waste, exits, duration = jump_chain(*rates, A)
    waste_from_b = jump_chain(*rates, B)[1]
    # subtraction of the net hop loses digits when waste is tiny
    assert abs(waste - waste_formula(*rates)) < 1e-9 * (1 + waste)
    assert abs(waste_from_b - waste) < 1e-9 * (1 + waste)
    assert close(hops, hops_formula(*rates), 1e-9)
    assert close(duration, time_formula(*rates), 1e-9)
    excess = mean_hop(a, b) / mean_escape(*rates) / waste - 1
    x, y = u / a, v / b
    assert close(excess, x * y / (x + y), 1e-5)
    assert -1e-9 < excess <= min(x, y) * (1 + 1e-5)
    assert waste < 2 / x and waste < 2 / y
# Equal rates, and escape from A only
assert close(jump_chain(50, 50, 2, 2, A)[0], 25, 1e-9)
for back in (1.0, 1e3):
    assert close(jump_chain(30, back, 2, 0, A)[1], 30, 1e-8)

# Worked example
PREFACTOR, TEMPERATURE = 1e13, 500.0
BARRIERS = np.array([0.40, 0.30, 0.90, 0.70])


def arrhenius(beta):
    return PREFACTOR * np.exp(-BARRIERS * beta)


beta = 1 / (KB_EV * TEMPERATURE)
rates = arrhenius(beta)
a, b, u, v = rates
x, y = u / a, v / b
hops, waste, exits, duration = jump_chain(*rates, A)
h, escape = mean_hop(a, b), mean_escape(*rates)
assert close(waste, waste_formula(*rates), 1e-8)
print(f"prefactor {PREFACTOR:.1e} s^-1, temperature {TEMPERATURE:.0f} K")
print("barriers a, b, u, v:", *[f"{q:.2f}" for q in BARRIERS], "eV")
print(f"thermal energy {1 / beta:.5f} eV")
print(f"hop rates a = {a:.4e}, b = {b:.4e} s^-1")
print(f"escape rates u = {u:.4e}, v = {v:.4e} s^-1")
print(f"x = u/a = {x:.4e}, y = v/b = {y:.4e}")
print(f"equilibrium share of A {b / (a + b):.5f}")
print(f"mean hop rate h = {h:.4e} s^-1")
print(f"mean escape rate = {escape:.4e} s^-1")
print(f"ratio h/(mean escape rate) = {h / escape:.2f}")
print(f"wasted hops per escape W = {waste:.2f}")
print(f"all hops per escape, start A: {hops:.2f}")
print(f"misleading ratio b/u = {b / u:.4e}")
faster_back = jump_chain(a, 100 * b, u, v, A)[1]
print(f"W with b alone 100 times faster: {faster_back:.4e}")
print(f"ceiling 2a/u = {2 / x:.4e}")
GROWTH, SPEED = 1e6, 1e6
events = GROWTH * (hops + 1)
print(f"events for {GROWTH:.0e} escapes: {events:.4e}")
print(f"computer time at {SPEED:.0e} events/s: {events / SPEED / 3600:.2f} h")

# Temperature trend
step = 1e-3 * beta
slope = (math.log(jump_chain(*arrhenius(beta + step), A)[1])
         - math.log(jump_chain(*arrhenius(beta - step), A)[1])) / (2 * step)
gap_a, gap_b = BARRIERS[2] - BARRIERS[0], BARRIERS[3] - BARRIERS[1]
weighted_gap = (x * gap_a + y * gap_b) / (x + y)
assert abs(slope - weighted_gap) < 1e-4
print(f"barrier gaps {gap_a:.2f} and {gap_b:.2f} eV")
print(f"slope of ln W: {slope:.5f} eV; weighted gap {weighted_gap:.5f} eV")
trend = []
for kelvin in (400, 500, 600):
    trend.append(jump_chain(*arrhenius(1 / (KB_EV * kelvin)), A)[1])
    print(f"W at {kelvin} K: {trend[-1]:.4e}")
assert trend[0] > trend[1] > trend[2]

# Slowing both hop directions by the same factor
limit_share = b * u / (b * u + a * v)
print(f"fast-hop limit: exit share A {limit_share:.6f}, "
      f"time {1 / escape:.4e} s")
print("slowing | W | exit share A | exit share difference between starts | mean time (s)")
for slowing in (1, 10, 100, 1000, 10000):
    slow = (a / slowing, b / slowing, u, v)
    _, slow_waste, slow_exits, slow_time = jump_chain(*slow, A)
    other_exits = jump_chain(*slow, B)[2]
    memory = slow_exits[A] - other_exits[A]
    assert close(slow_waste, waste_formula(*slow), 1e-8)
    assert close(memory, u * v / determinant(*slow), 1e-4)
    assert close(slow_time, time_formula(*slow), 1e-8)
    assert other_exits[A] < limit_share < slow_exits[A]
    print(f"{slowing:6d} | {slow_waste:.3f} | {slow_exits[A]:.6f} | "
          f"{memory:.3e} | {slow_time:.4e}")
one_sided = jump_chain(a / 100, b, u, v, A)
assert one_sided[3] > 2 * duration
print(f"only a slowed 100 times: exit share A {one_sided[2][A]:.4f}, "
      f"time {one_sided[3]:.4e} s")


# Survival curve of the trap against one lumped exponential escape
def survival_error(a, b, u, v):
    generator = np.array([[-(a + u), a], [b, -(b + v)]])
    rate = mean_escape(a, b, u, v)
    return max(abs(expm(generator * t)[A].sum() - math.exp(-rate * t))
               for t in np.linspace(0.05, 5, 60) / rate)


fast_error = survival_error(*rates)
slow_error = survival_error(a / 1e4, b / 1e4, u, v)
assert fast_error < 1e-3 and slow_error > 0.05
print(f"largest survival error of lumping: {fast_error:.2e}")
print(f"same with hops slowed 10000 times: {slow_error:.3f}")

# Event-by-event simulation of the trap with hops slowed 100 times
dice = random.Random(11)
sa, sb = a / 100, b / 100
hop_rates, total = (sa, sb), (sa + u, sb + v)
hop_prob = (sa / total[A], sb / total[B])
SOJOURNS = 8000
trips, hop_sum, exits_a = [], 0, 0
residence = [0.0, 0.0]
for _ in range(SOJOURNS):
    state, count = A, 0
    while True:
        residence[state] += dice.expovariate(total[state])
        if dice.random() >= hop_prob[state]:
            break
        state = 1 - state
        count += 1
    trips.append(count // 2)
    hop_sum += count
    exits_a += state == A
slow = (sa, sb, u, v)
simulated_waste = 2 * sum(trips) / SOJOURNS
predicted_waste = waste_formula(*slow)
assert close(simulated_waste, predicted_waste, 0.06)
assert close(sum(residence) / SOJOURNS, time_formula(*slow), 0.06)
assert close(hop_sum, sa * residence[A] + sb * residence[B], 0.01)
assert close(u * residence[A] + v * residence[B], SOJOURNS, 0.06)
share_formula = u * (sb + v) / determinant(*slow)
assert abs(exits_a / SOJOURNS - share_formula) < 0.016
return_prob = 1 / ((1 + u / sa) * (1 + v / sb))
threshold = round(predicted_waste / 2)
tail = sum(t >= threshold for t in trips) / SOJOURNS
assert abs(tail - return_prob ** threshold) < 0.027
print(f"simulated sojourns (slowing 100): {SOJOURNS}")
print(f"W simulated {simulated_waste:.1f}, formula {predicted_waste:.1f}")
print(f"share with at least {threshold} round trips: simulated {tail:.3f}, "
      f"formula {return_prob ** threshold:.3f}")


# Small lattice: reactive pairs renewed in A, plus flickering spectators
def lattice_run(reactive, spectators, a, b, u, v, events):
    """Simulated hops per growth event for independent surface pairs."""
    number = reactive + spectators
    hop = (a, b)
    leave = [(u, v) if i < reactive else (0.0, 0.0) for i in range(number)]
    state = [A] * number
    site_rate = np.array([a + leave[i][A] for i in range(number)])
    hops = growth = 0
    for _ in range(events):
        cumulative = site_rate.cumsum()
        i = int(cumulative.searchsorted(dice.random() * cumulative[-1]))
        s = state[i]
        if dice.random() * site_rate[i] < hop[s]:
            state[i] = 1 - s
            hops += 1
        else:
            state[i] = A
            growth += 1
        site_rate[i] = hop[state[i]] + leave[i][state[i]]
    return hops / growth


model = (3.0, 9.0, 0.2, 0.5)
print("lattice rates a, b, u, v (reduced units):", *model)
for reactive, spectators in ((10, 0), (40, 0), (10, 30)):
    found = lattice_run(reactive, spectators, *model, 200000)
    expected = (hops_formula(*model) + spectators / reactive
                * mean_hop(*model[:2]) * time_formula(*model))
    assert close(found, expected, 0.08)
    print(f"{reactive} reactive, {spectators} spectators: hops per growth "
          f"event {found:.2f}, formula {expected:.2f}")

print("every check passed")
```

Printed output:

```
prefactor 1.0e+13 s^-1, temperature 500 K
barriers a, b, u, v: 0.40 0.30 0.90 0.70 eV
thermal energy 0.04309 eV
hop rates a = 9.2935e+08, b = 9.4653e+09 s^-1
escape rates u = 8.4801e+03, v = 8.7965e+05 s^-1
x = u/a = 9.1248e-06, y = v/b = 9.2935e-05
equilibrium share of A 0.91059
mean hop rate h = 1.6925e+09 s^-1
mean escape rate = 8.6368e+04 s^-1
ratio h/(mean escape rate) = 19596.44
wasted hops per escape W = 19596.27
all hops per escape, start A: 19597.18
misleading ratio b/u = 1.1162e+06
W with b alone 100 times faster: 1.9892e+05
ceiling 2a/u = 2.1918e+05
events for 1e+06 escapes: 1.9598e+10
computer time at 1e+06 events/s: 5.44 h
barrier gaps 0.50 and 0.40 eV
slope of ln W: 0.40894 eV; weighted gap 0.40894 eV
W at 400 K: 2.0776e+05
W at 500 K: 1.9596e+04
W at 600 K: 4.0015e+03
fast-hop limit: exit share A 0.089406, time 1.1578e-05 s
slowing | W | exit share A | exit share difference between starts | mean time (s)
     1 | 19596.274 | 0.089414 | 8.309e-06 | 1.1579e-05
    10 | 1959.481 | 0.089482 | 8.308e-05 | 1.1587e-05
   100 | 195.802 | 0.090162 | 8.302e-04 | 1.1667e-05
  1000 | 19.435 | 0.096910 | 8.240e-03 | 1.2455e-05
 10000 | 1.809 | 0.159263 | 7.672e-02 | 1.9737e-05
only a slowed 100 times: exit share A 0.9076, time 1.0713e-04 s
largest survival error of lumping: 2.82e-05
same with hops slowed 10000 times: 0.197
simulated sojourns (slowing 100): 8000
W simulated 199.4, formula 195.8
share with at least 98 round trips: simulated 0.381, formula 0.369
lattice rates a, b, u, v (reduced units): 3.0 9.0 0.2 0.5
10 reactive, 0 spectators: hops per growth event 16.14, formula 16.32
40 reactive, 0 spectators: hops per growth event 16.58, formula 16.32
10 reactive, 30 spectators: hops per growth event 62.41, formula 65.96
every check passed
```
